# Phonon losses and the steady energy of electrons injected into an oxide: a numerical check

```python
# Result under test: electrons drifting in an oxide conduction band reach a
# steady mean kinetic energy 1.5*theta, independent of the oxide voltage, with
#   theta = (2N+1) * [hw/2 + F^2 * l * l_ph / (3 hw)].
# F: force (eV/nm), hw: phonon energy (eV), N: phonon occupation,
# l_el, l_ph: elastic and phonon mean free paths (nm), 1/l = 1/l_el + 1/l_ph.
# Simulation units: speed = sqrt(kinetic energy); the mass then drops out.
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.linalg import eigh_tridiagonal
from scipy.special import gammaincc


def total_path(l_el, l_ph):
    return 1 / (1 / l_el + 1 / l_ph)


def theta_formula(F, l_el, l_ph, hw, N):
    l = total_path(l_el, l_ph)
    return (2 * N + 1) * (hw / 2 + F**2 * l * l_ph / (3 * hw))


def monte_carlo(F, l_el, l_ph, hw, N, n, steps, burn, seed,
                planes=(), threshold=np.inf):
    """Free flights and random collisions; electrons start at rest at x = 0."""
    rng = np.random.default_rng(seed)
    cap = 14 * theta_formula(F, l_el, l_ph, hw, N)
    max_rate = np.sqrt(cap + hw) * (1 / l_el + 1 / l_ph)
    down = (N + 1) / (2 * N + 1) / l_ph
    up = N / (2 * N + 1) / l_ph
    x, ux, ut = np.zeros(n), np.zeros(n), np.zeros(n)
    arrival = np.full((len(planes), n), np.nan)
    emitted = np.zeros(n, dtype=int)
    e_sum, e_count = np.zeros(400), np.zeros(400)
    sums, samples = np.zeros(6), 0
    for step in range(steps):
        dt = rng.exponential(1 / max_rate, n)
        x += ux * dt + F * dt**2 / 4
        ux = ux + F * dt / 2
        e = ux**2 + ut**2
        speed = np.sqrt(e)
        for j, plane in enumerate(planes):
            first = (x >= plane) & np.isnan(arrival[j])
            if first.any():
                arrival[j, first] = e[first] - F * (x[first] - plane)
        if step >= burn:
            # flight ends at constant total rate sample the time average
            sums += [e.sum(), speed.sum(), ux.sum(), (e * speed).sum(),
                     (e > threshold).sum(), (e > cap).sum()]
            samples += n
        r = rng.random(n) * max_rate
        a = speed / l_el
        b = a + down * np.sqrt(np.maximum(e - hw, 0))
        c = b + up * np.sqrt(e + hw)
        emission = (r >= a) & (r < b)
        absorption = (r >= b) & (r < c)
        hit = r < c
        s = np.sqrt(np.maximum(e - hw * emission + hw * absorption, 0))
        mu = 2 * rng.random(n) - 1
        ux = np.where(hit, s * mu, ux)
        ut = np.where(hit, s * np.sqrt(1 - mu**2), ut)
        idx = np.nonzero(emission)[0]
        k = np.minimum(emitted[idx], 399)
        np.add.at(e_sum, k, e[idx] - hw / 2)
        np.add.at(e_count, k, 1)
        emitted[idx] += 1
    avg = sums / samples
    assert avg[5] < 1e-4          # energies stay below the rate ceiling
    return dict(mean=avg[0], drift_ratio=avg[2] / avg[1],
                path_mean=avg[3] / avg[1], above=avg[4],
                arrival=arrival, e_sum=e_sum, e_count=e_count)


def master_mean(F, l_el, l_ph, hw, N, m=4):
    """Mean energy from field diffusion plus finite phonon hops on a grid."""
    cells = int(16 * theta_formula(F, l_el, l_ph, hw, N) / hw) * m
    h = hw / m
    e = (np.arange(cells) + 0.5) * h
    g = np.sqrt(e)
    down = (N + 1) / (2 * N + 1) / l_ph
    up = N / (2 * N + 1) / l_ph
    edge = np.arange(1, cells) * h
    rate = (np.sqrt(edge) / l_el + down * np.sqrt(np.maximum(edge - hw, 0))
            + up * np.sqrt(edge + hw))
    c = F**2 * edge**1.5 / (3 * rate) / h**2
    A = np.zeros((cells, cells))
    i = np.arange(cells - 1)
    A[i, i] -= c
    A[i, i + 1] += c
    A[i + 1, i] += c
    A[i + 1, i + 1] -= c
    lo = np.arange(cells - m)
    hi = lo + m
    pair = g[lo] * g[hi]
    A[lo, hi] += down * pair
    A[hi, hi] -= down * pair
    A[hi, lo] += up * pair
    A[lo, lo] -= up * pair
    A[0] = g                       # normalization replaces one balance row
    rhs = np.zeros(cells)
    rhs[0] = 1
    f = np.linalg.solve(A, rhs)
    return np.sum(g * e * f) / np.sum(g * f)


# ---- relaxation operator, energies in units of theta ----
h = 0.05
u = (np.arange(1000) + 0.5) * h
w = u * np.exp(-u)
ue = np.arange(1, 1000) * h
we = ue * np.exp(-ue)
diag = (np.append(we, 0) + np.insert(we, 0, 0)) / (h**2 * w)
off = -we / (h**2 * np.sqrt(w[:-1] * w[1:]))
lam, vec = eigh_tridiagonal(diag, off)
assert abs(lam[0]) < 1e-6
assert abs(lam[1] - 2 / 9) < 2e-3


def relaxing_mean(tau):
    """Path-averaged energy after phonon loss tau, starting at zero energy."""
    amp = vec @ (np.exp(-lam * tau) * vec[0]) / np.sqrt(w[0])
    return np.sum(u * np.sqrt(w) * amp)


# ---- nearly diffusive test case, phonon energy = 1, force = 1 ----
test_case = (1.0, 1 / 0.45, 20.0, 1.0, 0.0)
th_test = theta_formula(*test_case)
mc = monte_carlo(*test_case, n=3000, steps=9000, burn=4500, seed=1)
drift_test = total_path(*test_case[1:3]) / (3 * th_test)
assert abs(mc["mean"] / (1.5 * th_test) - 1) < 0.05
assert abs(mc["path_mean"] / (2 * th_test) - 1) < 0.05
assert abs(mc["drift_ratio"] / drift_test - 1) < 0.06
relax_rows = []
for tau in (2, 4, 8):
    k = int(tau * th_test)
    sl = slice(k - 3, k + 4)
    simulated = mc["e_sum"][sl].sum() / mc["e_count"][sl].sum() / th_test
    relax_rows.append((tau, simulated, relaxing_mean(tau)))
    assert abs(simulated / relaxing_mean(tau) - 1) < 0.08

# temperature factor, tested where absorption is strong (N = 1)
warm = (1.0, 1 / (1 / 1.5 - 1 / 10), 10.0, 1.0, 1.0)
warm_ratio = master_mean(*warm) / (1.5 * theta_formula(*warm))
assert abs(warm_ratio - 1) < 0.03

# ---- SiO2-like example; rough typical inputs ----
field, barrier, hw, l_el, l_ph = 8.0, 3.1, 0.15, 1.0, 2.0
F = field * 0.1                    # 1 MV/cm = 0.1 V/nm
l = total_path(l_el, l_ph)


def occupation(T):
    return 1 / np.expm1(hw * sc.e / (sc.k * T))


N = occupation(300)
th = theta_formula(F, l_el, l_ph, hw, N)
mean = 1.5 * th
exit_x = barrier / F
thick = np.array([5, 10, 20, 40, 80.0])
ballistic = F * (thick - exit_x)
ex = monte_carlo(F, l_el, l_ph, hw, N, 3000, 10000, 3000, 2,
                 planes=thick - exit_x, threshold=9.0)
arr = ex["arrival"]
assert np.isfinite(arr).mean() > 0.999
arrive = np.nanmean(arr, axis=1)
error = np.nanstd(arr, axis=1) / np.sqrt(arr.shape[1])
assert abs(ex["mean"] / mean - 1) < 0.12
assert arrive[0] > 0.5 * ballistic[0]       # short path: nearly ballistic
assert arrive[2] < 0.6 * ballistic[2]
assert arrive[4] < 0.2 * ballistic[4]
assert abs(arrive[4] / arrive[3] - 1) < 0.12  # voltage doubles, energy does not

# ---- neglected effects ----
grid = np.linspace(1e-4, 60, 60001)


def altered_mean(slope_factor, dos):
    s = slope_factor / th
    log_f = -np.concatenate(([0], np.cumsum((s[1:] + s[:-1]) / 2
                                            * np.diff(grid))))
    weight = dos * np.exp(log_f)
    return np.sum(grid * weight) / np.sum(weight)


one = np.ones_like(grid)
assert abs(altered_mean(one, np.sqrt(grid)) / mean - 1) < 1e-3
alpha = 0.1
stretch = 1 + 2 * alpha * grid
dos_np = np.sqrt(grid * (1 + alpha * grid)) * stretch
np_fixed_path = altered_mean(one, dos_np)
np_fixed_coupling = altered_mean(stretch**4, dos_np)

mass, k_inf, k_static = 0.5, 2.25, 3.9
coulomb = sc.e / (4 * np.pi * sc.epsilon_0) * 1e9      # eV nm
m_hbar2 = mass * sc.m_e * sc.e / sc.hbar**2 * 1e-18    # 1/(eV nm^2)
coupling = 1 / k_inf - 1 / k_static


def polar_loss(e):
    """Polar phonon energy loss per path length, eV/nm, emission only."""
    root, root2 = np.sqrt(e), np.sqrt(e - hw)
    return (coulomb * coupling * hw**2 * m_hbar2 / (2 * e)
            * np.log((root + root2) / (root - root2)))


# golden rule in SI, integrated over the final direction
E_J, W_J, m_SI = mean * sc.e, hw * sc.e, mass * sc.m_e
k1 = np.sqrt(2 * m_SI * E_J) / sc.hbar
k2 = np.sqrt(2 * m_SI * (E_J - W_J)) / sc.hbar
angle = quad(lambda c: 1 / (1 + (k2 / k1)**2 - 2 * k2 / k1 * c), -1, 1)[0]
golden = (2 * np.pi / sc.hbar * 2 * np.pi / (2 * np.pi)**3
          * m_SI * k2 / sc.hbar**2 * sc.e**2 * W_J * coupling
          / (2 * sc.epsilon_0) * angle / k1**2)
golden_loss = W_J * golden / (sc.hbar * k1 / m_SI) / sc.e * 1e-9
assert abs(golden_loss / polar_loss(mean) - 1) < 1e-6
extra = np.zeros_like(grid)
open_ = grid > hw
extra[open_] = polar_loss(grid[open_])
with_polar = altered_mean(1 + extra * l_ph / hw, np.sqrt(grid))

lowering2 = coulomb * F / k_inf
exit_image = (barrier + np.sqrt(barrier**2 - lowering2)) / (2 * F)
trapped = 1e12
dF = sc.e * trapped * 1e4 / (k_static * sc.epsilon_0) * 1e-8   # MV/cm
mean_trap = 1.5 * theta_formula((field + dF) * 0.1, l_el, l_ph, hw, N)
mean_400 = 1.5 * theta_formula(F, l_el, l_ph, hw, occupation(400))

# ---- printed numbers ----
print(f"test case: theta / phonon energy = {th_test:.2f}")
print(f"  mean energy, MC / formula = {mc['mean'] / (1.5 * th_test):.3f}")
print(f"  path average, MC / formula = {mc['path_mean'] / (2 * th_test):.3f}")
print(f"  drift ratio, MC {mc['drift_ratio']:.4f}, formula {drift_test:.4f}")
print(f"  N = 1: master equation / formula = {warm_ratio:.4f}")
print(f"slowest relaxation rate = {lam[1]:.5f}; 2/9 = {2 / 9:.5f}")
for tau, simulated, theory in relax_rows:
    print(f"  loss {tau} theta: path mean MC {simulated:.3f}, "
          f"theory {theory:.3f} theta")
print(f"inputs: field {field} MV/cm = {F:.2f} V/nm, barrier {barrier} eV")
print(f"  phonon {hw} eV, l_el {l_el} nm, l_ph {l_ph} nm, 300 K")
print(f"total mean free path = {l:.4f} nm")
print(f"phonon occupation at 300 K = {N:.5f}")
print(f"energy gained per mean free path = {F * l:.3f} eV")
print(f"theta = {th:.3f} eV")
print(f"steady mean energy, formula = {mean:.3f} eV = {mean * sc.e:.3e} J")
print(f"steady mean energy, Monte Carlo = {ex['mean']:.3f} eV")
print(f"path-averaged energy: formula {2 * th:.3f}, "
      f"MC {ex['path_mean']:.3f} eV")
print(f"path per forward distance: formula {3 * th / (F * l):.2f}, "
      f"MC {1 / ex['drift_ratio']:.2f}")
print(f"slowest-mode relaxation length = {4.5 * th / F:.2f} nm")
print(f"tunnel exit distance = {exit_x:.3f} nm")
print("arrival kinetic energy at anode, MC (oxide band edge = 0):")
for d, b, a, s in zip(thick, ballistic, arrive, error):
    print(f"  {d:.0f} nm, {F * d:.0f} V: ballistic {b:.2f}, "
          f"MC {a:.2f} +- {s:.2f} eV")
print(f"20 nm: net phonons emitted = {(ballistic[2] - arrive[2]) / hw:.1f}")
print(f"20 nm: energy above anode Fermi level = {arrive[2] + barrier:.2f} eV")
for fld in (6, 8, 10):
    args = (fld * 0.1, l_el, l_ph, hw, N)
    print(f"{fld} MV/cm: mean formula {1.5 * theta_formula(*args):.3f}, "
          f"master eq. {master_mean(*args):.3f} eV")
print("neglected effects (steady mean energy unless stated):")
print(f"  nonparabolicity {alpha}/eV, fixed paths: {np_fixed_path:.2f} eV")
print(f"  nonparabolicity, fixed coupling, paths set at band bottom: {np_fixed_coupling:.2f} eV")
print(f"  polar inputs: mass {mass} m0, kappa {k_inf} and {k_static}")
print(f"  polar loss at mean energy: {polar_loss(mean):.4f} eV/nm")
print(f"  model loss per path: {hw / (l_ph * (2 * N + 1)):.4f} eV/nm")
print(f"  with added polar loss: {with_polar:.2f} eV")
print(f"  at 400 K: {mean_400:.3f} eV")
print(f"  tunnel exit with image force: {exit_image:.3f} nm")
print(f"  trapped sheet {trapped:.0e} cm^-2: field change {dF:.3f} MV/cm")
print(f"  mean energy at the raised field: {mean_trap:.2f} eV")
print(f"  time-averaged fraction above 9 eV: Maxwell {gammaincc(1.5, 9 / th):.4f}, "
      f"MC {ex['above']:.4f}")
print("tests ok")
```

It prints:

```
test case: theta / phonon energy = 13.83
  mean energy, MC / formula = 1.000
  path average, MC / formula = 0.999
  drift ratio, MC 0.0483, formula 0.0482
  N = 1: master equation / formula = 1.0010
slowest relaxation rate = 0.22223; 2/9 = 0.22222
  loss 2 theta: path mean MC 1.577, theory 1.543 theta
  loss 4 theta: path mean MC 1.800, theory 1.786 theta
  loss 8 theta: path mean MC 1.958, theory 1.938 theta
inputs: field 8.0 MV/cm = 0.80 V/nm, barrier 3.1 eV
  phonon 0.15 eV, l_el 1.0 nm, l_ph 2.0 nm, 300 K
total mean free path = 0.6667 nm
phonon occupation at 300 K = 0.00303
energy gained per mean free path = 0.533 eV
theta = 1.983 eV
steady mean energy, formula = 2.975 eV = 4.766e-19 J
steady mean energy, Monte Carlo = 3.007 eV
path-averaged energy: formula 3.966, MC 4.011 eV
path per forward distance: formula 11.16, MC 11.18
slowest-mode relaxation length = 11.16 nm
tunnel exit distance = 3.875 nm
arrival kinetic energy at anode, MC (oxide band edge = 0):
  5 nm, 4 V: ballistic 0.90, MC 0.80 +- 0.00 eV
  10 nm, 8 V: ballistic 4.90, MC 2.92 +- 0.02 eV
  20 nm, 16 V: ballistic 12.90, MC 4.43 +- 0.04 eV
  40 nm, 32 V: ballistic 28.90, MC 5.07 +- 0.05 eV
  80 nm, 64 V: ballistic 60.90, MC 5.17 +- 0.05 eV
20 nm: net phonons emitted = 56.4
20 nm: energy above anode Fermi level = 7.53 eV
6 MV/cm: mean formula 1.723, master eq. 1.747 eV
8 MV/cm: mean formula 2.975, master eq. 2.999 eV
10 MV/cm: mean formula 4.585, master eq. 4.609 eV
neglected effects (steady mean energy unless stated):
  nonparabolicity 0.1/eV, fixed paths: 4.00 eV
  nonparabolicity, fixed coupling, paths set at band bottom: 1.11 eV
  polar inputs: mass 0.5 m0, kappa 2.25 and 3.9
  polar loss at mean energy: 0.0292 eV/nm
  model loss per path: 0.0745 eV/nm
  with added polar loss: 2.06 eV
  at 400 K: 3.034 eV
  tunnel exit with image force: 3.823 nm
  trapped sheet 1e+12 cm^-2: field change 0.464 MV/cm
  mean energy at the raised field: 3.32 eV
  time-averaged fraction above 9 eV: Maxwell 0.0283, MC 0.0293
tests ok
```
